**Raman selection rules in backscattering from diamond and zincblende**

The program tests the Raman tensor form $\delta\chi_{ij}=d\sum_k|\epsilon_{ijk}|u_k$, where $\mathbf u$ is the relative sublattice displacement, $\chi$ the susceptibility and $d$ the Raman coefficient. It averages a random tensor over the point operations of both crystals and compares finite displacements of a bond-polarisability model with the derived coefficient. It solves the field equations numerically and diagonalises the resulting dynamical matrix to separate LO from TO phonons. The intensities from these modes are asserted to agree with the angular formulas for the (001), (110) and (111) faces, in parallel and crossed polarisation. The thermal factors are compared with matrix elements of an oscillator diagonalised on a grid. For the model zincblende crystal, the output shows LO alone on (001), TO alone on (110), and both lines on (111) in the parallel setting. The LO-to-TO strength ratio, including thermal factors, is 1.563, and the ratio of Raman coefficients recovered from the (111) spectrum is 1.335.

## Check in Python

```python
"""Raman backscattering from the zone-centre optical mode of diamond/zincblende.
Result under test: delta chi_ij = d |eps_ijk| u_k, and the LO/TO patterns
  (001): LO sin^2(2t) parallel, cos^2(2t) crossed; TO zero
  (110): LO zero; TO s^2(4-3s^2) parallel, cos^2(2t)+sin^2(2t)/4 crossed
  (111): LO 1/3 parallel, 0 crossed; TO 2/3 in both
t = polarisation angle from the first in-plane axis, s = sin t.
u = relative sublattice displacement, LO: u along the face normal, TO: across it.
Hartree atomic units, D = E + 4 pi P. Patterns multiply S = d^2 (n_B+1)/(2 mu w).
"""
import itertools
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100
kelvin = physical_constants["kelvin-hartree relationship"][0]

# Model crystal
mu, volume, charge, eps_inf = 60000.0, 300.0, 2.0, 10.0
w_T, a_coef, b_coef, temperature = 0.0012, 0.5, -20.0, 300.0
kT = kelvin * temperature

# Tensor form by averaging over the crystal's point operations
shape = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    shape[p] = 1.0
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
bond_set = {tuple(np.sign(b).astype(int)) for b in bonds}
operations = []
for p in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(p)]
        image = {tuple(np.sign(R @ b).astype(int)) for b in bonds}
        # +1: each sublattice kept; -1: sublattices exchanged
        operations.append((R, 1 if image == bond_set else -1))
tetrahedral = [(R, s) for R, s in operations if s == 1]
polar_in_diamond = [(R, 1) for R, s in operations]
assert len(tetrahedral) == 24 and len(operations) == 48


def count_invariants(group):
    return np.mean([(np.trace(R)**2 + np.trace(R @ R)) / 2 * s * np.trace(R)
                    for R, s in group])


def average(tensor, group):
    return sum(s * np.einsum("ia,jb,kc,abc->ijk", R, R, R, tensor)
               for R, s in group) / len(group)


rng = np.random.default_rng(4)
trial = rng.normal(size=(3, 3, 3))
trial = trial + trial.transpose(1, 0, 2)
for group in (tetrahedral, operations):
    assert abs(count_invariants(group) - 1) < 1e-12
    averaged = average(trial, group)
    assert abs(averaged[0, 1, 2]) > 1e-3
    assert np.allclose(averaged, averaged[0, 1, 2] * shape, atol=1e-12)
assert abs(count_invariants(polar_in_diamond)) < 1e-12
assert np.allclose(average(trial, polar_in_diamond), 0, atol=1e-12)

# Raman tensors from finite displacement in a bond-polarisability model
r0, f0, g0, f_power, g_power = 4.5, 10.0, 8.0, 4, 3


def cell_polarisability(u):
    total = np.zeros((3, 3))
    for b in bonds:
        vector = r0 * b + u
        r = np.linalg.norm(vector)
        total += f0 * (r / r0)**f_power * np.outer(vector, vector) / r**2
        total += g0 * (r / r0)**g_power * np.eye(3)
    return total


step = 1e-4
bond_tensor = np.stack([(cell_polarisability(step * e) - cell_polarisability(-step * e))
                        / (2 * step) for e in np.eye(3)], axis=2)
d_bond_formula = 4 / (3 * np.sqrt(3)) * (f_power * f0 / r0 - 2 * f0 / r0)
assert np.allclose(bond_tensor, d_bond_formula * shape, atol=1e-6)
unit_tensor = bond_tensor / bond_tensor[0, 1, 2]


def field_of(u, n):
    """Field of a longitudinally varying displacement: n x E = 0 and n . D = 0."""
    curl = np.array([[0, -n[2], n[1]], [n[2], 0, -n[0]], [-n[1], n[0], 0]])
    matrix = np.vstack([curl, eps_inf * n])
    source = np.array([0, 0, 0, -4 * np.pi * charge / volume * (n @ u)])
    return np.linalg.lstsq(matrix, source, rcond=None)[0]


w_L = np.sqrt(w_T**2 + 4 * np.pi * charge**2 / (mu * volume * eps_inf))
d_T = a_coef
d_L = a_coef - 4 * np.pi * charge * b_coef / (volume * eps_inf)

faces = {
    "001": ([0, 0, 1], [1, 0, 0], [0, 1, 0]),
    "110": ([1, 1, 0], [0, 0, 1], [1, -1, 0]),
    "111": ([1, 1, 1], [1, -1, 0], [1, 1, -2]),
}
faces = {k: [np.array(v) / np.linalg.norm(v) for v in vs] for k, vs in faces.items()}
modes = {}
for name, (n, _, _) in faces.items():
    dynamical = np.column_stack([w_T**2 * e - charge * field_of(e, n) / mu
                                 for e in np.eye(3)])
    assert np.allclose(dynamical, dynamical.T, atol=1e-18)
    values, vectors = np.linalg.eigh(dynamical)
    assert np.allclose(np.sqrt(values), [w_T, w_T, w_L], rtol=1e-10)
    assert abs(abs(vectors[:, 2] @ n) - 1) < 1e-10
    modes[name] = vectors


def polarisations(name, t, crossed):
    _, first, second = faces[name]
    incident = np.cos(t) * first + np.sin(t) * second
    turned = -np.sin(t) * first + np.cos(t) * second
    return incident, turned if crossed else incident


def squared_amplitudes(name, t, crossed):
    """LO and summed TO squared amplitudes, including the phonon's own field."""
    e_in, e_out = polarisations(name, t, crossed)
    result = []
    for u in modes[name].T:
        driver = a_coef * u + b_coef * field_of(u, faces[name][0])
        result.append((e_out @ (unit_tensor @ driver) @ e_in)**2)
    return result[2], result[0] + result[1]


def pattern(name, t, crossed):
    s2 = np.sin(t)**2
    if name == "001":
        return (np.cos(2 * t)**2 if crossed else np.sin(2 * t)**2), 0.0
    if name == "110":
        return 0.0, (np.cos(2 * t)**2 + np.sin(2 * t)**2 / 4 if crossed
                     else s2 * (4 - 3 * s2))
    return (0.0 if crossed else 1 / 3), 2 / 3


def diamond_intensity(name, t, crossed):
    e_in, e_out = polarisations(name, t, crossed)
    return np.sum(np.einsum("i,ijk,j->k", e_out, unit_tensor, e_in)**2)


for name in faces:
    for t in np.radians(np.arange(0, 181, 7.5)):
        for crossed in (False, True):
            lo, to = squared_amplitudes(name, t, crossed)
            p_lo, p_to = pattern(name, t, crossed)
            assert np.allclose([lo, to], [d_L**2 * p_lo, d_T**2 * p_to], atol=1e-6)
            assert abs(diamond_intensity(name, t, crossed) - p_lo - p_to) < 1e-6
        if name == "110":
            both = sum(squared_amplitudes(name, t, c)[1] for c in (False, True))
            assert abs(both / d_T**2 - 1 - np.sin(t)**2) < 1e-6

best = minimize_scalar(lambda t: -squared_amplitudes("110", t, False)[1] / d_T**2,
                       bounds=(0.1, 1.5), method="bounded", options={"xatol": 1e-9})
assert abs(best.x - np.arccos(1 / np.sqrt(3))) < 1e-5
assert abs(-best.fun - 4 / 3) < 1e-6


def thermal_factor(w):
    return (1 / (1 - np.exp(-w / kT))) / (2 * mu * w)


def thermal_from_grid(w):
    """Thermal mean of |<v+1|u|v>|^2 from a numerically diagonalised oscillator."""
    x = np.linspace(-12, 12, 201) / np.sqrt(mu * w)
    dx = x[1] - x[0]
    gap = np.arange(201)[:, None] - np.arange(201)[None, :]
    safe = np.where(gap == 0, 1, gap)
    kinetic = np.where(gap == 0, np.pi**2 / 3, 2 * (-1.0)**np.abs(gap) / safe**2)
    energy, states = np.linalg.eigh(kinetic / (2 * mu * dx**2)
                                    + np.diag(mu * w**2 * x**2 / 2))
    levels = 25
    weight = np.exp(-(energy[:levels] - energy[0]) / kT)
    jumps = [(states[:, v + 1] @ (x * states[:, v]))**2 for v in range(levels)]
    return weight @ np.array(jumps) / weight.sum()


F_L, F_T = thermal_factor(w_L), thermal_factor(w_T)
for w, factor in ((w_L, F_L), (w_T, F_T)):
    assert abs(thermal_from_grid(w) / factor - 1) < 1e-7
S_L, S_T = d_L**2 * F_L, d_T**2 * F_T

lo111, to111 = squared_amplitudes("111", 0.3, False)
peak_ratio = lo111 * F_L / (to111 * F_T)
recovered = np.sqrt(2 * peak_ratio * F_T / F_L)
assert abs(recovered - abs(d_L / d_T)) < 1e-6
depolarisation = diamond_intensity("111", 0.3, True) / diamond_intensity("111", 0.3, False)
assert abs(depolarisation - 2 / 3) < 1e-6

print(f"reduced mass mu = {mu:.0f} m_e")
print(f"cell volume V = {volume:.0f} a0^3")
print(f"effective charge Z = {charge:.1f} e")
print(f"eps_inf = {eps_inf:.1f} (dimensionless)")
print(f"displacement coefficient a = d_T = {d_T:.4f} 1/a0")
print(f"field coefficient b = {b_coef:.1f} 1/(atomic unit of field)")
print(f"temperature = {temperature:.0f} K; kT = {kT:.6e} Eh")
print(f"omega_T = {w_T:.6f} Eh = {w_T * to_cm:.1f} cm^-1")
print(f"omega_L = {w_L:.6f} Eh = {w_L * to_cm:.1f} cm^-1")
print(f"LO-TO splitting = {(w_L - w_T) * to_cm:.1f} cm^-1")
print(f"LO field per displacement = {-4*np.pi*charge/(volume*eps_inf):.6e} a.u./a0")
print(f"d_L = {d_L:.4f} 1/a0; d_L/d_T = {d_L / d_T:.4f} (dimensionless)")
print(f"Bose occupation LO = {1/np.expm1(w_L/kT):.4f}, "
      f"TO = {1/np.expm1(w_T/kT):.4f} (dimensionless)")
print(f"thermal factor F_L = {F_L:.6e} a0^2")
print(f"thermal factor F_T = {F_T:.6e} a0^2")
print(f"F_L/F_T = {F_L / F_T:.4f} (dimensionless)")
print(f"S_L/S_T = {S_L / S_T:.4f} (dimensionless)")
print("Intensities in units of S_T at angles 0, 45, 90 degrees:")
for name in faces:
    for crossed in (False, True):
        rows = np.array([squared_amplitudes(name, t, crossed)
                         for t in np.radians([0, 45, 90])])
        rows = rows * np.array([F_L, F_T]) / S_T
        for column, label in enumerate(("LO", "TO")):
            numbers = ", ".join(f"{abs(v):.4f}" for v in rows[:, column])
            print(f"({name}) {'crossed' if crossed else 'parallel'} {label}: {numbers}")
print(f"(110) parallel TO maximum = {-best.fun:.4f} S_T "
      f"at {np.degrees(best.x):.2f} degrees from [001]")
print(f"(111) parallel LO/TO peak ratio = {peak_ratio:.4f} (dimensionless)")
print(f"|d_L/d_T| recovered from that ratio = {recovered:.4f} (dimensionless)")
print(f"diamond (111) crossed/parallel = {depolarisation:.4f} (dimensionless)")
print(f"bond model: r0 = {r0} a0, f0 = {f0} a0^3, f proportional to r^{f_power}")
print(f"bond model: g0 = {g0} a0^3, g proportional to r^{g_power}")
print(f"bond-model derivative, finite difference = {bond_tensor[0, 1, 2]:.5f} a0^2")
print(f"bond-model derivative, formula = {d_bond_formula:.5f} a0^2")
print("verified")
```

Running it gives:

```
reduced mass mu = 60000 m_e
cell volume V = 300 a0^3
effective charge Z = 2.0 e
eps_inf = 10.0 (dimensionless)
displacement coefficient a = d_T = 0.5000 1/a0
field coefficient b = -20.0 1/(atomic unit of field)
temperature = 300 K; kT = 9.500435e-04 Eh
omega_T = 0.001200 Eh = 263.4 cm^-1
omega_L = 0.001311 Eh = 287.8 cm^-1
LO-TO splitting = 24.4 cm^-1
LO field per displacement = -8.377580e-03 a.u./a0
d_L = 0.6676 1/a0; d_L/d_T = 1.3351 (dimensionless)
Bose occupation LO = 0.3361, TO = 0.3943 (dimensionless)
thermal factor F_L = 8.491428e-03 a0^2
thermal factor F_T = 9.682393e-03 a0^2
F_L/F_T = 0.8770 (dimensionless)
S_L/S_T = 1.5632 (dimensionless)
Intensities in units of S_T at angles 0, 45, 90 degrees:
(001) parallel LO: 0.0000, 1.5632, 0.0000
(001) parallel TO: 0.0000, 0.0000, 0.0000
(001) crossed LO: 1.5632, 0.0000, 1.5632
(001) crossed TO: 0.0000, 0.0000, 0.0000
(110) parallel LO: 0.0000, 0.0000, 0.0000
(110) parallel TO: 0.0000, 1.2500, 1.0000
(110) crossed LO: 0.0000, 0.0000, 0.0000
(110) crossed TO: 1.0000, 0.2500, 1.0000
(111) parallel LO: 0.5211, 0.5211, 0.5211
(111) parallel TO: 0.6667, 0.6667, 0.6667
(111) crossed LO: 0.0000, 0.0000, 0.0000
(111) crossed TO: 0.6667, 0.6667, 0.6667
(110) parallel TO maximum = 1.3333 S_T at 54.74 degrees from [001]
(111) parallel LO/TO peak ratio = 0.7816 (dimensionless)
|d_L/d_T| recovered from that ratio = 1.3351 (dimensionless)
diamond (111) crossed/parallel = 0.6667 (dimensionless)
bond model: r0 = 4.5 a0, f0 = 10.0 a0^3, f proportional to r^4
bond model: g0 = 8.0 a0^3, g proportional to r^3
bond-model derivative, finite difference = 3.42133 a0^2
bond-model derivative, formula = 3.42133 a0^2
verified
```
